# Closed-form powers of the PAW overlap and the orthogonal PAW Hamiltonian: test program

```python
# Result under test (Hartree atomic units). PAW overlap S = 1 + p q p^+, Gram matrix L = p^+ p.
# With eta = p L^(-1/2) U and U^+ L^(1/2) q L^(1/2) U = diag(o):
#   S^a = 1 + sum_k [(1+o_k)^a - 1] |eta_k><eta_k|   (all 1+o_k > 0),
# and H_O = S^(-1/2) Ht S^(-1/2), Ht = H0 + p D p^+, has the spectrum of Ht psi = e S psi.
# Example: hydrogen l=0, partial waves phi = 1s, 2s, smooth partners phit, radius rc,
# smooth potential vt, H0 = T + vt. Grid vectors hold sqrt(h)*u(r), u = r R(r).
# gamma_k = (1+o_k)^(-1/2) - 1. Two-atom part: E = interatomic overlap of the eta.
import numpy as np, sympy as sp
import scipy.linalg as sl
from numpy.polynomial import Polynomial as Poly
from numpy.polynomial.legendre import leggauss
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)

def lowdin(p, q):
    lam, V = np.linalg.eigh(p.conj().T @ p)
    Lh = (V*np.sqrt(lam)) @ V.conj().T
    Lmh = (V/np.sqrt(lam)) @ V.conj().T
    o, U = np.linalg.eigh(Lh @ q @ Lh)
    return p @ Lmh @ U, o
def power(eta, o, a):
    return np.eye(len(eta)) + (eta*((1+o)**a-1)) @ eta.conj().T
def symnorm(M):
    return np.abs(np.linalg.eigvalsh((M+M.T)/2)).max()
def lowest(M, k=1):
    return sl.eigh((M+M.T)/2, eigvals_only=True, subset_by_index=[0, k-1])
def show(label, x, unit, f='.6f'):
    print(label, '=', ' '.join(format(float(v), f) for v in np.ravel(x)), unit)

# generic complex Hermitian case against a Schur-Pade matrix power
pc = (rng.normal(size=(30, 4))+1j*rng.normal(size=(30, 4)))/5
qc = rng.normal(size=(4, 4))+1j*rng.normal(size=(4, 4)); qc = qc+qc.conj().T
qc *= 0.8/np.abs(np.linalg.eigvals(qc @ pc.conj().T @ pc)).max()
Sc = np.eye(30)+pc @ qc @ pc.conj().T
for a in (-0.5, 0.37):
    assert np.abs(power(*lowdin(pc, qc), a)-sl.fractional_matrix_power(Sc, a)).max() < 1e-10

# PAW data set for hydrogen
rc, h, Rbox = 1.5, 0.05, 50.0
x = sp.symbols('x', positive=True)
us = [2*x*sp.exp(-x), x*(1-x/2)*sp.exp(-x/2)/sp.sqrt(2),
      2/(3*sp.sqrt(3))*x*(1-2*x/3+2*x**2/27)*sp.exp(-x/3)]
eref = np.array([-0.5/n**2 for n in (1, 2, 3)])
def match(expr, powers):
    n = len(powers)
    A = [[float(sp.diff(x**k, x, m).subs(x, rc)) for k in powers] for m in range(n)]
    b = [float(sp.diff(expr, x, m).subs(x, rc)) for m in range(n)]
    c = np.zeros(max(powers)+1); c[powers] = np.linalg.solve(A, b)
    return Poly(c)
ut = [match(u, [1, 3, 5, 7, 9]) for u in us[:2]]
vt = match(-1/x, [0, 2, 4, 6])
chi = [eref[j]*ut[j]-vt*ut[j]+0.5*ut[j].deriv(2) for j in range(2)]
uf = [sp.lambdify(x, u, 'numpy') for u in us]
u2f = [sp.lambdify(x, sp.diff(u, x, 2), 'numpy') for u in us[:2]]
xg, wg = leggauss(60); rg = rc*(xg+1)/2; wr = wg*rc/2
q = np.array([[wr @ (uf[i](rg)*uf[j](rg)-ut[i](rg)*ut[j](rg)) for j in range(2)] for i in range(2)])
D = np.array([[wr @ (uf[i](rg)*(-0.5*u2f[j](rg)-uf[j](rg)/rg)
               - ut[i](rg)*(-0.5*ut[j].deriv(2)(rg)+vt(rg)*ut[j](rg)))
               for j in range(2)] for i in range(2)])
assert abs(D[0, 1]-D[1, 0]) < 1e-10
D = (D+D.T)/2
N = int(round(Rbox/h))-1
idx = np.arange(1, N+1); r = h*idx; inside = r < rc; rin = np.minimum(r, rc)
Us = np.sqrt(2/(N+1))*np.sin(np.pi*np.outer(idx, idx)/(N+1))
H0 = (Us*(0.5*(np.pi*idx/Rbox)**2)) @ Us + np.diag(np.where(inside, vt(rin), -1/r))
phi = np.sqrt(h)*np.array([f(r) for f in uf]).T
phit = np.array([np.where(inside, np.sqrt(h)*ut[j](rin), phi[:, j]) for j in range(2)]).T
chig = np.sqrt(h)*np.array([np.where(inside, c(rin), 0.0) for c in chi]).T
B = phit.T @ chig
assert np.abs(B+q*eref[:2]-D).max() < 1e-6
p = chig @ np.linalg.inv(B); L = p.T @ p; I = np.eye(N)
S = I+p @ q @ p.T; Ht = H0+p @ D @ p.T
eta, o = lowdin(p, q); gam = (1+o)**-0.5-1
print(f'rc = {rc} bohr, h = {h} bohr, box = {Rbox} bohr, N = {N} points')
show('vt(0)', vt(0.0), 'Ha')
show('q11 q12 q22', [q[0, 0], q[0, 1], q[1, 1]], '(dimensionless)', '.7f')
show('D11 D12 D22', [D[0, 0], D[0, 1], D[1, 1]], 'Ha')
show('B11 B12 B21 B22', B, 'Ha')
show('L11 L12 L22', [L[0, 0], L[0, 1], L[1, 1]], '(dimensionless)', '.3f')
show('eigenvalues of L', np.linalg.eigvalsh(L), '(dimensionless)', '.4f')
show('eigenvalues of q', np.linalg.eigvalsh(q), '(dimensionless)', '.4e')
show('o_k', o, '(dimensionless)')
show('sqrt(1+o_k)', np.sqrt(1+o), '(dimensionless)')
show('gamma_k', gam, '(dimensionless)')

# powers of S against dense linear algebra
assert o.min() > -1 and np.abs(eta.T @ eta-np.eye(2)).max() < 1e-10
ws, Vs = np.linalg.eigh(S); dev = 0
for a in (-1, -0.5, 0.5, 1/3):
    dev = max(dev, np.abs(power(eta, o, a)-(Vs*ws**a) @ Vs.T).max())
Sinv = np.linalg.inv(S)
dev = max(dev, np.abs(power(eta, o, 2)-S @ S).max(), np.abs(power(eta, o, -1)-Sinv).max())
assert dev < 1e-9
assert np.abs(I-p @ np.linalg.solve(np.eye(2)+q @ L, q) @ p.T-Sinv).max() < 1e-9
assert abs(np.linalg.slogdet(S)[1]-np.log1p(o).sum()) < 1e-9
show('max deviation closed form vs dense S^a', dev, '(dimensionless)', '.1e')
show('min and max eigenvalue of dense S', [ws[0], ws[-1]], '(dimensionless)')
show('det S', np.linalg.det(S), '(dimensionless)')
X = power(eta, o, -0.5)
# independence of the orthonormalization, of the partial-wave basis, and redundancy
C = np.linalg.cholesky(L)
assert np.allclose(np.linalg.eigvalsh(C.T @ q @ C), o, atol=1e-9)
assert np.allclose(np.sort(np.linalg.eigvals(q @ L).real), o, atol=1e-9)
mix = np.array([[1.0, 0.4], [-2.0, 0.7]]); mi = np.linalg.inv(mix)
assert np.allclose(lowdin(p @ mix, mi @ q @ mi.T)[1], o, atol=1e-9)
p3 = np.c_[p, p[:, 0]+p[:, 1]]; q3 = np.zeros((3, 3)); q3[:2, :2] = q; q3[2, 2] = 1e-4
lam, V = np.linalg.eigh(p3.T @ p3); keep = lam > 1e-10*lam.max(); assert keep.sum() == 2
W = V[:, keep]*np.sqrt(lam[keep]); o3, U3 = np.linalg.eigh(W.T @ q3 @ W)
X3 = power(p3 @ (V[:, keep]/np.sqrt(lam[keep])) @ U3, o3, -0.5)
assert np.abs(X3 @ (I+p3 @ q3 @ p3.T) @ X3-I).max() < 1e-9
# positivity criterion, probed by q -> -t q around t = 1/o_max
Q = np.linalg.qr(p)[0]; Linv = np.linalg.inv(L)
assert np.abs(phit.T @ Q @ Q.T @ phit-Linv).max() < 1e-9
for fac in (0.98, 1.02):
    t = fac/o.max(); smin = lowest(I-t*p @ q @ p.T)[0]
    assert (smin > 0) == (fac < 1) and (lowest(Linv-t*q)[0] > 0) == (fac < 1)
show('eigenvalues of L^-1 + q', np.linalg.eigvalsh(Linv+q), '(dimensionless)', '.4e')
show('t at which 1 - t p q p^+ turns singular', 1/o.max(), '(dimensionless)')
# diagonalizing q alone, without L
lq, Vq = np.linalg.eigh(q); Xn = power(p @ Vq, lq, -0.5)
errn = symnorm(Xn @ S @ Xn-I); assert errn > 1e-2
show('||Xn S Xn - 1||, q diagonalized alone', errn, '(dimensionless)')

# orthogonal Hamiltonian
HO = X @ Ht @ X; assert np.abs(HO-HO.T).max() < 1e-9
HO = (HO+HO.T)/2
eo, Vo = np.linalg.eigh(HO); eg, Vg = sl.eigh((Ht+Ht.T)/2, S)
assert np.abs(eo-eg).max() < 1e-7
for k in range(3):
    Vo[:, k] *= np.sign(Vo[:, k] @ phi[:, k]); Vg[:, k] *= np.sign(Vg[:, k] @ phi[:, k])
    assert np.abs(X @ Vo[:, k]-Vg[:, k]).max() < 1e-8
assert np.abs(eo[:2]-eref[:2]).max() < 5e-6 and abs(eo[2]-eref[2]) < 1e-4
show('max |eig(H_O) - generalized eig|', np.abs(eo-eg).max(), 'Ha', '.1e')
show('largest eigenvalue of H_O', eo[-1], 'Ha', '.1f')
show('H_O levels 1s 2s 3s', eo[:3], 'Ha', '.8f')
show('H_O levels 1s 2s 3s', eo[:3]*EV, 'eV', '.5f')
show('levels minus -1/(2n^2)', eo[:3]-eref, 'Ha', '.2e')
show('1s level, Ht with S ignored', lowest(Ht), 'Ha')
show('1s level, Xn Ht Xn', lowest(Xn @ Ht @ Xn), 'Ha')
SH = Sinv @ Ht; asym = np.abs(SH-SH.T).max(); assert asym > 1e-3
show('max asymmetry of S^-1 Ht', asym, 'Ha', '.4f')
z = -0.3+0.05j; bvec = rng.normal(size=N)
g1 = np.linalg.solve(z*S-Ht, bvec); g2 = X @ np.linalg.solve(z*I-HO, X @ bvec)
assert np.abs(g1-g2).max() < 1e-8*np.abs(g1).max()
eg_ = eta*gam; He = Ht @ eta
assert np.abs(Ht+eg_ @ He.T+He @ eg_.T+eg_ @ (eta.T @ He) @ eg_.T-HO).max() < 1e-8
sv = np.sort(np.abs(np.linalg.eigvalsh(HO-(H0+H0.T)/2)))[::-1]; assert sv[4] < 1e-8 < sv[3]
show('five largest |eig(H_O - H0)|', sv[:5], 'Ha', '.2e')
# orbitals
psit, psio = Vg[:, 0], Vo[:, 0]
assert abs(psit @ psit-(1-q[0, 0])) < 1e-5
assert np.abs(psio-phi[:, 0])[~inside].max()/np.sqrt(h) < 1e-4
show('1s <psit|psit>, 1 - q11', [psit @ psit, 1-q[0, 0]], '(dimensionless)')
show('1s <eta_k|psit>^2', (eta.T @ psit)**2, '(dimensionless)')
show("1s <eta_k|psi'>^2", (eta.T @ psio)**2, '(dimensionless)')
dins = np.abs(psio-phi[:, 0]).max()/np.sqrt(h); assert dins > 1e-3
show("1s <psi'|phi>", psio @ phi[:, 0], '(dimensionless)')
show("1s max |u' - u| inside rc", dins, 'bohr^-1/2')
Tm = I+(phi[:, :2]-phit) @ p.T; rec = Tm @ Vg[:, 2]
ov = rec @ phi[:, 2]/np.linalg.norm(rec)/np.linalg.norm(phi[:, 2]); assert 1-ov < 1e-4
tts = symnorm(Tm.T @ Tm-S); assert tts > 1e-2
show('3s reconstructed: norm^2 - 1, 1 - overlap', [rec @ rec-1, 1-ov], '(dimensionless)', '.2e')
show('||T^+T - S||', tts, '(dimensionless)', '.4f')
# level shift when one o_k is altered at fixed Ht
k = np.argmax((eta.T @ psit)**2); do = 1e-4; o2 = o.copy(); o2[k] += do
X2 = power(eta, o2, -0.5); shift = lowest(X2 @ Ht @ X2)[0]-eo[0]
pred = -eo[0]*do*(eta[:, k] @ psit)**2; assert abs(shift/pred-1) < 1e-2
print(f'altered eigenvalue o = {o[k]:.6f}, delta o = {do:.0e} (dimensionless)')
show('1s shift: computed, first order', [shift, pred], 'Ha', '.4e')

# two atoms at distance d, cylindrical quadrature with d3r = pi d(rho^2) dz
gpol = [Poly(c.coef[1:]) for c in chi]; Binv = np.linalg.inv(B)
xs, wsig = leggauss(60); xz, wz = leggauss(240)
print('d/bohr  ||E||  ||XSX-1|| atomwise  first order  global residual (dimensionless)')
for d in (3.0, 2.5, 2.0, 1.4):
    half = d/2+rc
    sig, zz = np.meshgrid(rc**2*(xs+1)/2, half*xz, indexing='ij')
    sw = np.sqrt(np.pi*np.outer(wsig*rc**2/2, wz*half)).ravel()
    ps = []
    for z0 in (-d/2, d/2):
        rr = np.sqrt(sig+(zz-z0)**2).ravel()
        gg = np.array([np.where(rr < rc, g(np.minimum(rr, rc)), 0.0)*sw for g in gpol]).T
        ps.append(gg @ Binv/np.sqrt(4*np.pi))
    (ea, oa), (eb, ob) = lowdin(ps[0], q), lowdin(ps[1], q)
    assert np.abs(oa-o).max() < 1e-4
    e2, oo = np.c_[ea, eb], np.r_[oa, ob]; s = np.sqrt(1+oo); g = 1/s-1
    pp = np.c_[ps[0], ps[1]]; qq = sl.block_diag(q, q)
    Qb = np.linalg.qr(pp)[0]; a4 = Qb.T @ pp; e4 = Qb.T @ e2; I4 = np.eye(4)
    X4 = I4+(e4*g) @ e4.T; res = X4 @ (I4+a4 @ qq @ a4.T) @ X4-I4
    E = e2.T @ e2-I4; eps = symnorm(E)
    M1 = -np.outer(g, g)*(1+s[:, None]+s[None, :])*E
    M2 = np.diag(g) @ E @ np.diag(oo) @ E @ np.diag(g)
    assert np.abs(e4 @ (M1+M2) @ e4.T-res).max() < 1e-9
    err, first = symnorm(res), symnorm(M1)
    bound = first*eps+(g**2).max()*np.abs(oo).max()*eps**2*(1+eps)
    assert abs(err-first) <= bound+1e-9
    if d >= 2*rc:
        assert err < 1e-9
    eG, oG = lowdin(pp, qq); assert oG.min() > -1
    gG = (1+oG)**-0.5-1; v = pp @ rng.normal(size=4); v /= np.linalg.norm(v)
    w = v+eG @ (gG*(eG.T @ v)); w = w+pp @ (qq @ (pp.T @ w)); w = w+eG @ (gG*(eG.T @ w))
    glob = np.linalg.norm(w-v); assert glob < 1e-9
    print(f'{d:.1f}  {eps:.3e}  {err:.3e}  {first:.3e}  {glob:.1e}')
assert err > 1e-3
show('global o_k at d = 1.4 bohr', oG, '(dimensionless)')
print('checks complete')
```

It prints:

```
rc = 1.5 bohr, h = 0.05 bohr, box = 50.0 bohr, N = 999 points
vt(0) = -1.458333 Ha
q11 q12 q22 = 0.0512615 0.0181115 0.0063801 (dimensionless)
D11 D12 D22 = -0.181711 -0.058498 -0.018588 Ha
B11 B12 B21 B22 = -0.156080 -0.056234 -0.049442 -0.017790 Ha
L11 L12 L22 = 458.095 -1484.393 4837.021 (dimensionless)
eigenvalues of L = 2.3411 5292.7748 (dimensionless)
eigenvalues of q = -1.6837e-05 5.7658e-02 (dimensionless)
o_k = -0.020232 0.594570 (dimensionless)
sqrt(1+o_k) = 0.989832 1.262763 (dimensionless)
gamma_k = 0.010272 -0.208086 (dimensionless)
max deviation closed form vs dense S^a = 1.6e-15 (dimensionless)
min and max eigenvalue of dense S = 0.979768 1.594570 (dimensionless)
det S = 1.562308 (dimensionless)
eigenvalues of L^-1 + q = 2.6012e-04 4.8471e-01 (dimensionless)
t at which 1 - t p q p^+ turns singular = 1.681889 (dimensionless)
||Xn S Xn - 1||, q diagonalized alone = 0.181740 (dimensionless)
max |eig(H_O) - generalized eig| = 4.5e-13 Ha
largest eigenvalue of H_O = 1969.9 Ha
H_O levels 1s 2s 3s = -0.50000000 -0.12500000 -0.05555555 Ha
H_O levels 1s 2s 3s = -13.60569 -3.40142 -1.51174 eV
levels minus -1/(2n^2) = -8.58e-12 -2.10e-12 9.36e-09 Ha
1s level, Ht with S ignored = -0.529466 Ha
1s level, Xn Ht Xn = -0.483770 Ha
max asymmetry of S^-1 Ht = 0.2325 Ha
five largest |eig(H_O - H0)| = 1.81e+00 3.11e-01 4.54e-02 2.48e-03 6.17e-13 Ha
1s <psit|psit>, 1 - q11 = 0.948738 0.948739 (dimensionless)
1s <eta_k|psit>^2 = 0.294137 0.096225 (dimensionless)
1s <eta_k|psi'>^2 = 0.288186 0.153437 (dimensionless)
1s <psi'|phi> = 0.999611 (dimensionless)
1s max |u' - u| inside rc = 0.040292 bohr^-1/2
3s reconstructed: norm^2 - 1, 1 - overlap = 1.47e-07 2.74e-08 (dimensionless)
||T^+T - S|| = 0.1035 (dimensionless)
altered eigenvalue o = -0.020232, delta o = 1e-04 (dimensionless)
1s shift: computed, first order = 1.4706e-05 1.4707e-05 Ha
d/bohr  ||E||  ||XSX-1|| atomwise  first order  global residual (dimensionless)
3.0  1.857e-13  8.442e-15  7.974e-15  5.7e-15
2.5  8.630e-04  1.486e-05  1.486e-05  2.2e-14
2.0  4.817e-02  1.662e-04  1.660e-04  2.3e-14
1.4  2.425e-01  4.517e-03  4.503e-03  2.1e-14
global o_k at d = 1.4 bohr = -0.024559 -0.015665 0.577161 0.611738 (dimensionless)
checks complete
```
